\section*{Paramagnetic susceptibility of disordered local moments: mean field and Onsager correction, part 3}

Each site of a Bravais lattice carries a moment $\mu\,\mathbf e_i$ with $|\mathbf e_i|=1$; we seek the paramagnet's susceptibility $\chi(\mathbf q)$ to a field energy $-\mu\,\mathbf b_i\cdot\mathbf e_i$. Here $\mathbf m_i=\langle\mathbf e_i\rangle$ and $\beta=1/kT$. For rigid moments, exactly,
\begin{equation}
\chi_{ij}=\beta\mu^2\langle e_i^ze_j^z\rangle .
\label{fdt}
\end{equation}
\begin{equation}
\langle\chi(\mathbf q)\rangle_{\mathbf q}=\chi_{\rm free}\equiv\frac{\mu^2}{3kT}
\label{sum}
\end{equation}
With pair kernel $S_{ij}$, mean field gives $3kT\,\mathbf m_i=\mu\mathbf b_i+\sum_jS_{ij}\mathbf m_j$ and
\begin{equation}
\chi_{\rm MF}(\mathbf q)=\frac{\mu^2}{3kT-S(\mathbf q)} .
\label{chiMF}
\end{equation}
\begin{equation}
3kT_{\rm MF}=S(\mathbf Q;T_{\rm MF}),\qquad S(\mathbf Q)=\max_{\mathbf q}S(\mathbf q).
\label{TMF}
\end{equation}
Near a maximum of cubic symmetry,
\begin{equation}
S(\mathbf Q)-S(\mathbf q)\simeq c\,|\mathbf q-\mathbf Q|^2,\qquad c=\tfrac12\sum_{\mathbf R}S_{0\mathbf R}\cos(\mathbf Q\cdot\mathbf R)\,x_{\mathbf R}^2,
\label{curv}
\end{equation}
with $\xi^2=c\,\chi(\mathbf Q)/\mu^2$. The Curie-Weiss constant is $k\theta=S(0)/3$.

For $\Omega=-\tfrac12\sum_{i\ne j}J_{ij}\mathbf e_i\cdot\mathbf e_j$, $S_{ij}=J_{ij}$. For two moments ($K=\beta J$, $k=K/3$, $\chi_\pm=\chi_{11}\pm\chi_{12}$) the exact $\chi_\pm/\chi_{\rm free}$ is $1\pm L(K)$, $L(x)=\coth x-1/x$. Mean field gives $1/(1\mp k)$, with a spurious $k^2$ from the field moment 1 returns to itself through moment 2.

The electrons have $H=\varepsilon-\Delta\sum_i\mathbf e_i\cdot\boldsymbol\sigma_i$, frozen $\Delta$, hopping $-t$, and $z=i\omega_n+\mu_c$, $\omega_n=(2n+1)\pi kT$. The coherent-potential (CPA) medium obeys $g=w/D=\langle\tau(\mathbf k)\rangle_{\mathbf k}$, $\tau(\mathbf k)=1/[m_c-\varepsilon(\mathbf k)]$, $m_c=A+1/g$, $w=z-A$, $D=w^2-\Delta^2$. With $g_0=(w-\Delta\,\mathbf e\cdot\boldsymbol\sigma)/D$, the moment (in $\mu_B$) and filling are
\begin{equation}
\mu=kT\sum_n\mathrm{tr}[\mathbf e\cdot\boldsymbol\sigma\,g_0]=-2\Delta\,kT\sum_n\frac1D,\qquad n=2kT\sum_ne^{i\omega_n0^+}g .
\label{mu}
\end{equation}
With $\Pi(\mathbf q)=\sum_{\mathbf R}\tau(\mathbf R)^2e^{-i\mathbf q\cdot\mathbf R}$, $\Pi'=\Pi-g^2$ and $\mathcal D=g^4+\Delta^2\Pi'/3D^2$, the kernel is $S=-2kT\sum_n(\Delta^2/D^2)\Pi'/\mathcal D$. At $\mu_c=0$, $kT\ll\Delta$, its leading simple-cubic terms are $S_{100}=-t^2/2\Delta$ and a spurious self-interaction $S_{000}=5t^4/8\Delta^3$.

If the field acts on the electrons,
\begin{equation}
\chi(\mathbf q)=\chi_P(\mathbf q)+\frac{M_{\mathbf q}^2}{3kT-S(\mathbf q)} .
\label{full}
\end{equation}
Here $M_{\mathbf q}=-2kT\sum_n(\Delta/D)g^2\Pi/\mathcal D$, $\chi_P=-2kT\sum_nXg^2\Pi/\mathcal D$, $X=(w^2-\Delta^2/3)/D^2$. $M_{\mathbf q}-\mu$ combines a tilt of the electron spins and a change of length. At $t=0$, $\chi_P$ has a transverse part $2\mu/3\Delta$ and a longitudinal part, exponentially small when $\mu_c$ lies between the levels.

\section{The Onsager cavity field}

Expanding \eqref{chiMF} in $1/T$, $\langle\chi_{\rm MF}\rangle_{\mathbf q}/\chi_{\rm free}=1+S_{00}/3kT+\langle S^2\rangle_{\mathbf q}/(3kT)^2+\dots$, which violates \eqref{sum}. The cause is the returning field met in the two-site case.

Hold $\mathbf e_i=\mathbf e$. The conditional mean of $\mathbf e_j$ is a vector built from $\mathbf e$ alone, $r_{ji}\mathbf e$. Multiplying by $\mathbf e$ and averaging gives $r_{ji}=\langle\mathbf e_j\cdot\mathbf e_i\rangle=\chi_{ji}/\chi_{ii}$, by \eqref{fdt}. The field returned to site $i$ is $\sum_jS_{ij}r_{ji}\,\mathbf e=\Lambda\mathbf e$, with energy $-\Lambda\,\mathbf e\cdot\mathbf e$ independent of direction. Its mean $\Lambda\mathbf m_i$ is contained in $\sum_jS_{ij}\mathbf m_j$ but does not orient moment $i$. The Onsager approximation subtracts it and treats the remaining cavity field in linear single-site response:
\begin{equation}
3kT\,\mathbf m_i=\mu\mathbf b_i+\sum_jS_{ij}\mathbf m_j-\Lambda\mathbf m_i,\qquad\Lambda=\frac{\langle S(\mathbf q)\chi(\mathbf q)\rangle_{\mathbf q}}{\chi_{ii}} .
\label{cav}
\end{equation}
Fourier transformation gives
\begin{equation}
\chi_{\rm O}(\mathbf q)=\frac{\mu^2}{3kT-S(\mathbf q)+\Lambda}.
\label{chiO}
\end{equation}
Multiply \eqref{chiO} by its denominator and average over $\mathbf q$: $(3kT+\Lambda)\chi_{ii}-\langle S\chi\rangle_{\mathbf q}=\mu^2$. If $\Lambda$ is that of \eqref{cav}, the terms $\Lambda\chi_{ii}$ and $\langle S\chi\rangle$ cancel and $\chi_{ii}=\mu^2/3kT$. Conversely the sum rule forces $\Lambda\chi_{ii}=\langle S\chi\rangle$. So $\Lambda$ is fixed by
\begin{equation}
\left\langle\frac1{r+S(\mathbf Q)-S(\mathbf q)}\right\rangle_{\mathbf q}=\frac1{3kT},\qquad r=3kT-S(\mathbf Q)+\Lambda=\frac{\mu^2}{\chi_{\rm O}(\mathbf Q)} .
\label{r}
\end{equation}
The left side falls monotonically with $r>0$, so a solution is unique when it exists. Only differences of $S$ appear, so a constant added to $S(\mathbf q)$, such as the CPA self-interaction, passes into $\Lambda$ and leaves $\chi_{\rm O}$ unchanged.

For high temperature put $s=S-S_{00}$, $y=\Lambda-S_{00}$, $u=3kT$, so that $\langle s\rangle=0$. The condition $\langle[1-(s-y)/u]^{-1}\rangle=1$ expands to $-y/u+\langle s^2\rangle/u^2+\langle s^3\rangle/u^3+O(u^{-4})=0$, because $y$ is of order $1/u$. Thus
\begin{equation}
\Lambda=S_{00}+\frac{\langle s^2\rangle}{3kT}+\frac{\langle s^3\rangle}{(3kT)^2}+\dots,\qquad\langle s^2\rangle=\sum_{j\ne0}S_{0j}^2,\quad\langle s^3\rangle=\sum S_{0i}S_{ij}S_{j0},
\label{Lam}
\end{equation}
the last sum running over closed three-step walks through distinct sites.

For a bilinear $\Omega$ the gain in accuracy is one order in $\beta$. Let $k_{ij}=\beta J_{ij}/3$ and expand $3\langle e_i^ze_j^z\rangle$ for $i\ne j$ about random directions, where an average survives only if each site occurs an even number of times. First order gives $3\beta J_{ij}\langle e_i^ze_j^z\,\mathbf e_i\cdot\mathbf e_j\rangle=3\beta J_{ij}/9=k_{ij}$. Second order needs bonds $il$ and $lj$, in two orderings that cancel the $1/2!$, with average $1/27$, and gives $\sum_lk_{il}k_{lj}$. The diagonal is exactly 1. In matrix form the exact result is $1+k+k^2-(k^2)_{00}\mathbb 1+O(\beta^3)$. Mean field is $(1-k)^{-1}=1+k+k^2+\dots$, and Onsager is $(1-k+x)^{-1}=1+k+k^2-x+\dots$ with $x=\beta\Lambda/3=(k^2)_{00}$. The error in $\chi/\chi_{\rm free}$ is of order $\beta^2$ in mean field and $\beta^3$ with the cavity correction. This needs bilinearity. A term $-B(\mathbf e_i\cdot\mathbf e_j)^2$ on the same bond adds $\beta^2JB(\langle u^4\rangle-\langle u^2\rangle^2)=\beta^2JB(\tfrac15-\tfrac19)$ to $\langle\mathbf e_i\cdot\mathbf e_j\rangle$, and \eqref{chiO}, which knows only $S$, misses it. The electronic $\Omega$ has such terms from order $t^4$.

\paragraph{Limit.} For two moments, with $v=1+x$, the sum rule $\tfrac12[(v-k)^{-1}+(v+k)^{-1}]=1$ is $v^2-k^2=v$, so $v=\tfrac12(1+\sqrt{1+4k^2})$. Then $\chi_\pm/\chi_{\rm free}=(v\pm k)/(v^2-k^2)=1\pm k/v=1\pm K/3\mp K^3/27+\dots$ The $K^2$ term is gone, and the $K^3$ coefficient is $1/27$ against the exact $1/45$. There is no pole, and as $K\to\infty$, $k/v\to1$, the exact limit of $L(K)$.

\section{Ordering with the cavity field}

The susceptibility diverges at $r=0$, at the same $\mathbf Q$ as in mean field for the same $S$:
\begin{equation}
\frac1{3kT_{\rm O}}=I(T_{\rm O}),\qquad I=\left\langle\frac1{S(\mathbf Q)-S(\mathbf q)}\right\rangle_{\mathbf q}.
\label{TO}
\end{equation}
Convexity of $1/x$ gives $\langle1/x\rangle\ge1/\langle x\rangle$, hence the bound $3kT_{\rm O}\le S(\mathbf Q)-S_{00}$, with $S$ taken at $T_{\rm O}$. Near a quadratic maximum the integrand is $1/cq^2$ with measure $q^{d-1}dq$. It converges for $d=3$ and diverges for $d\le2$, where \eqref{r} has a solution $r>0$ at every $T>0$ and no order appears, in accord with the Mermin-Wagner theorem. A maximum that is degenerate along a line in three dimensions also makes $I$ diverge, so \eqref{TO} gives no ordering temperature. The theorem does not apply there, and the magnet may still order in a way that this approximation misses.

Just above $T_{\rm O}$, for one isotropic maximum, a cell of unit volume and $S$ independent of $T$, the change of the integral comes from small $q$:
\begin{equation}
\int\frac{d^3q}{(2\pi)^3}\left[\frac1{r+cq^2}-\frac1{cq^2}\right]=-\frac r{2\pi^2c}\int_0^\infty\frac{dq}{r+cq^2}=-\frac{\sqrt r}{4\pi c^{3/2}} .
\end{equation}
Setting this equal to $1/3kT-1/3kT_{\rm O}$ gives $r\propto(T-T_{\rm O})^2$. The exponent of $\chi(\mathbf Q)$ is 2, that of the spherical model, against 1 in mean field and roughly 1.4 for the three-dimensional Heisenberg class. Neither approximation describes the critical region.

\paragraph{Limit.} For nearest-neighbour coupling on the simple cubic lattice, $S=6J\gamma$ with $\gamma=\tfrac13\sum_\alpha\cos q_\alpha$ and $J>0$, so $T_{\rm O}/T_{\rm MF}=1/W$, $W=\langle1/(1-\gamma)\rangle$. Writing $1/(1-\gamma)=\int_0^\infty e^{-s(1-\gamma)}ds$ factorizes the average, and $\langle e^{x\cos q}\rangle=I_0(x)$ gives the Watson integral $W=\int_0^\infty e^{-s}I_0(s/3)^3ds$. Adaptive quadrature gives $W=1.516386$ and $T_{\rm O}/T_{\rm MF}=0.6595$. The shift $\mathbf q\to\mathbf q+(\pi,\pi,\pi)$ reverses $\gamma$, so $J<0$ gives the same ratio. On the square lattice $1/(2-\cos q_x-\cos q_y)\simeq2/q^2$, and halving the smallest resolved $q$ adds $\int2\pi q\,dq\,(2/q^2)/4\pi^2=\ln2/\pi=0.2206$ to the average, without end.

\section{Worked example: the simple cubic band}

The parameters are round model values: lattice constant $a$, $\varepsilon(\mathbf k)=-2t\sum_\alpha\cos k_\alpha a$, $t=0.25$ eV, $\Delta=1.5$ eV, and $\mu_c=-1.6$ eV (case F) or $\mu_c=0$ (case A). The CPA equations were iterated on a $16^3$ mesh at 400 positive Matsubara frequencies, $\Pi$ was obtained as the Fourier transform of $\tau(\mathbf R)^2$, and the slow tails of \eqref{mu} were summed by subtracting the atomic terms. Equations \eqref{TMF} and \eqref{TO} were solved by iterating in $T$ at fixed $\mu_c$. For $I$, $S(\mathbf q)$ was rebuilt from $S_{0\mathbf R}$ on three midpoint meshes of spacing $h$, $h/2$, $h/4$. The integrand expands about $\mathbf Q$ in terms homogeneous of degree $-2,0,\dots$, whose mesh errors scale by dimension as $h^{1},h^{3},\dots$; the first two were removed by Richardson extrapolation. On meshes of $24^3$ to $48^3$ points, $c$ in case F at $T_{\rm O}$ moves from 10.16 to 10.17 meV\,$a^2$ and $I$ from 21.588 to 21.587 eV$^{-1}$; the temperatures keep the digits shown.

At $T_{\rm MF}$, with energies in meV:
\begin{center}
\begin{tabular}{lrr}
 & F & A\\
$n$ & 0.461 & 1.000\\
$\mu/\mu_B$ & 0.444 & 0.959\\
$S_{000}$ & 0.999 & 0.623\\
$S_{100}$ & 17.149 & $-18.745$\\
$S_{110}$ & $-2.378$ & 0.469\\
$S_{111}$ & 1.145 & $-0.023$\\
$S_{200}$ & $-0.370$ & 0.167\\
$S(\Gamma)$ & 81.74 & $-105.58$\\
$S(X)$ & 35.19 & $-37.63$\\
$S(M)$ & $-16.28$ & 37.12\\
$S(R)$ & $-146.64$ & 120.12
\end{tabular}
\end{center}
The extra digits are kept for the arithmetic only.

\paragraph{Case A.} The filling is 1 by particle-hole symmetry, and $\mu_c$ lies in a gap. For small $w$, $m_c\simeq-\Delta^2/w$ is large, $g\simeq1/m_c+6t^2/m_c^3$ since $\langle\varepsilon^2\rangle=6t^2$, and $A=m_c-1/g\simeq6t^2/m_c$. Then $w=z-A$ gives $w(1-6t^2/\Delta^2)=z$, and $g\simeq-w/\Delta^2=-z/(\Delta^2-6t^2)$. This branch has the required sign, $\mathrm{Im}\,g<0$ for $\mathrm{Im}\,z>0$, only when $\Delta^2>6t^2$, here $2.25>0.375$; it is then real for small real $z$, so the CPA density of states vanishes around $\mu_c$. This is a property of the averaged medium. A gap for every configuration of $H$ needs $\Delta>6t$; here $\Delta=6t$, so for parallel moments the bands $\varepsilon\mp\Delta$ touch at zero energy, and rare aligned regions give tails that the CPA omits. The maximum is at $R$, $\mathbf Q=(1,1,1)\pi/a$. The five shells give
\begin{equation}
0.623+6(18.745)+12(0.469)+8(0.023)+6(0.167)=119.91\ \text{meV},
\end{equation}
against $120.12$ meV for the full sum. Thus $kT_{\rm MF}=120.12/3=40.04$ meV, or 465 K, and $k\theta=-105.58/3=-35.19$ meV. The two magnitudes differ because shells with even $x+y+z$ enter $S(\Gamma)$ and $S(R)$ with the same sign. The leading forms give $-t^2/2\Delta=-20.8$ meV for $S_{100}$, 11\% larger in magnitude than the computed value, and $5t^4/8\Delta^3=0.72$ meV for $S_{000}$, against 0.62 meV. With the gap, $S(\mathbf Q)$ keeps the value 120.12 meV from $T_{\rm O}$ to $1.5\,T_{\rm MF}$. The integral is $I=12.262$ eV$^{-1}$, so $kT_{\rm O}=1/(3\times12.262)$ eV $=27.18$ meV, or 315 K, with $\Lambda=120.12-3(27.18)=38.6$ meV and $T_{\rm O}/T_{\rm MF}=0.679$.

\paragraph{Case F.} The moment 0.444 is 96\% of the filling 0.461, so the electrons are almost fully aligned with their local axes. The maximum is at $\Gamma$. The shells give $0.999+102.894-28.536+9.160-2.220=82.30$ meV against 81.74 meV. Then $kT_{\rm MF}=k\theta=81.74/3=27.25$ meV, or 316 K, of which the self-interaction is the fraction $0.999/81.74=1.2\%$. Here $S(\mathbf Q)$ depends on temperature: 82.14, 81.74 and 81.03 meV at $T_{\rm O}$, $T_{\rm MF}$ and $1.5\,T_{\rm MF}$. With $I=21.588$ eV$^{-1}$, $kT_{\rm O}=1/(3\times21.588)$ eV $=15.44$ meV, or 179 K, $\Lambda=82.14-3(15.44)=35.8$ meV, and $T_{\rm O}/T_{\rm MF}=0.567$.

The two ratios lie on opposite sides of 0.6595. A nearest-neighbour kernel has $c=S(\mathbf Q)a^2/6$. In case F, $82.14/6=13.69$ while $c=10.16$ meV\,$a^2$ at $T_{\rm O}$. The shells show the source: \eqref{curv} gives $S_{100}+4S_{110}+4S_{111}+4S_{200}$, which with the tabulated values is $17.149-9.512+4.580-1.480=10.74$, the negative $S_{110}$ being the largest reduction. A nearest-neighbour kernel with the same $S(\mathbf Q)$ has $I=W/S(\mathbf Q)=18.46$ eV$^{-1}$, one with the same curvature has $I=Wa^2/6c=24.9$ eV$^{-1}$, and the computed 21.59 lies between: the tabulated gaps $S(\Gamma)-S(\mathbf q)$ at $X$, $M$ and $R$ are 47, 98 and 228 meV, against 55, 110 and 164 meV for the first kernel and 41, 81 and 122 meV for the second. At these points the integrand is below that of the second kernel throughout, and above that of the first except at $R$. In case A the maximum is stiffer than the nearest-neighbour one, $c=21.57$ against $120.12/6=20.02$ meV\,$a^2$, and $I=12.26$ lies between $11.72$ and $12.62$ eV$^{-1}$.

\paragraph{Above the transition.} At $T=1.5\,T_{\rm MF}$, $\Lambda$ was found as the root of \eqref{r} on a midpoint mesh. In case F, $3kT=122.61$ meV, $\mu^2=0.4443^2=0.1974\,\mu_B^2$, $\Lambda=13.49$ meV, $c=10.08$ meV\,$a^2$:
\begin{align}
\chi_{\rm MF}(\mathbf Q)&=\frac{0.1974}{0.12261-0.08103}=4.75,&\xi_{\rm MF}&=\sqrt{10.08/41.58}\,a=0.49\,a,\nonumber\\
\chi_{\rm O}(\mathbf Q)&=\frac{0.1974}{0.04158+0.01349}=3.58,&\xi_{\rm O}&=\sqrt{10.08/55.07}\,a=0.43\,a,
\end{align}
in $\mu_B^2$/eV per site, with $\chi_{\rm free}=1.61$. In case A, $3kT=180.17$ meV, $\mu^2=0.9197\,\mu_B^2$ and $\Lambda=13.23$ meV give $0.9197/0.06005=15.3$ and $0.9197/0.07328=12.55$, with $\chi_{\rm free}=5.10$, $\xi_{\rm MF}=0.60\,a$ and $\xi_{\rm O}=0.54\,a$. The Lorentzian form is an expansion about $\mathbf Q$. Along $(100)$ it agrees with $\chi_{\rm MF}$ to about 1\% at $|\mathbf q-\mathbf Q|=1/2\xi_{\rm MF}$; at $1/\xi_{\rm MF}$ it gives 0.50 of the peak value, where $\chi_{\rm MF}$ has 0.57 in case F and 0.56 in case A. The zone average of $\chi_{\rm MF}$ exceeds $\chi_{\rm free}$ by 14\% in case F and 9\% in case A.

The series \eqref{Lam} can be followed with the tabulated shells. In case A, $\langle s^2\rangle\simeq6(18.745)^2+12(0.469)^2=2111$ meV$^2$, and the first two terms give $0.62+2111/180.17=12.34$ meV, below 13.23. In case F the four off-site shells give $1765+68+10+1=1844$ meV$^2$ and $1.00+1844/122.61=16.04$ meV, above 13.49. The largest part of $\langle s^3\rangle$ among these shells comes from walks with two $(100)$ steps and one $(110)$ step, of which there are $3\times12\times2=72$. It contributes $72(18.745)^2(0.469)/180.17^2=+0.37$ meV in case A and $72(17.149)^2(-2.378)/122.61^2=-3.35$ meV in case F, which brings the sums to 12.71 and 12.69 meV. With all walks included and $S(\mathbf q)$ taken at $1.5\,T_{\rm MF}$, the series \eqref{Lam} cut after the term in $\langle s^2\rangle$ and after the term in $\langle s^3\rangle$ gives 12.34 and 12.74 meV in case A, which move toward the root 13.23 from below. In case F it gives 15.74 and 11.84 meV, on either side of the root 13.49, so there the series has not converged at this order.

The rigid-moment assumption affects amplitudes at a comparable level. At $T_{\rm MF}$, $M_{\mathbf Q}/\mu=1.066$ in case F and $1.043$ in case A, so the pole term of \eqref{full} exceeds the rigid result by $1.0655^2-1=14\%$ and $1.0425^2-1=9\%$. The two parts of $M_{\mathbf Q}/\mu-1$ have opposite signs: the tilt of the electron spins contributes $+0.082$ in case F and $+0.056$ in case A, the change of length $-0.016$ and $-0.013$. For case A the atomic estimate of the background is $2\mu/3\Delta=2(0.959)/4.5=0.43\,\mu_B^2$/eV, about 8\% of $\chi_{\rm free}$ at $1.5\,T_{\rm MF}$; the full expression for $\chi_P(\mathbf Q)$ gives $0.45\,\mu_B^2$/eV, about 9\%. In case F $\mu_c$ lies in a band, so the longitudinal part is not small, and the full expression for $\chi_P(\mathbf Q)$ gives $0.51\,\mu_B^2$/eV, about 32\% of $\chi_{\rm free}$ at $1.5\,T_{\rm MF}$. At frozen $\Delta$ neither correction moves $T_{\rm MF}$ or $\mathbf Q$. All four temperatures are instabilities of the paramagnet, and the quartic terms that decide whether the transitions are continuous were not evaluated for this lattice.
